# Mattis-Bardeen absorption at zero temperature in complete elliptic integrals: verification in Python

```python
"""Zero-temperature Mattis-Bardeen dissipative conductivity.

Result under test, for photon energy w above twice the gap D:
    s = sigma1/sigma_n = (1+u) E(k) - 2 u K(k) = E(q) - u^2 K(q)
    u = 2D/w,  k = (w-2D)/(w+2D),  q = sqrt(1-u^2)
K and E are complete elliptic integrals of the modulus (scipy takes its square).
s is zero for 0 < w < 2D and tends to 1 for w much larger than 2D.
All functions below measure energies in units of the gap, so D = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe, expit


def edge_quad(smooth, low, high):
    """Integral of smooth(x) / sqrt((x-low)(high-x))."""
    return quad(smooth, low, high, weight='alg', wvar=(-0.5, -0.5),
                epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def s_definition(w, coherence=-1.0, kT=0.0):
    """Pair-creation integral; coherence = -1 is the physical case."""
    def smooth(E):
        other = w - E
        blocking = 1.0
        if kT > 0:
            blocking = 1 - expit(-E / kT) - expit(-other / kT)
        return (E * other + coherence) * blocking / np.sqrt((E + 1) * (other + 1))
    return edge_quad(smooth, 1.0, w - 1.0) / w


def s_closed(w):
    if w <= 2:
        return 0.0
    u, k = 2 / w, (w - 2) / (w + 2)
    return (1 + u) * ellipe(k**2) - 2 * u * ellipk(k**2)


def s_second_form(w):
    u = 2 / w
    return ellipe(1 - u**2) - u**2 * ellipk(1 - u**2)


def s_monotone_integral(w):
    """Integral over t = cosh(y) of (t - sqrt(t^2-q^2)) / sqrt(t^2-1)."""
    q2 = 1 - 4 / w**2

    def integrand(y):
        t = np.cosh(y)
        return q2 / (t + np.sqrt(t * t - q2))
    return quad(integrand, 0, 40, epsabs=1e-12, limit=300)[0]


def s_high_frequency(w):
    u = 2 / w
    return 1 - 0.5 * u**2 * (np.log(4 / u) + 0.5)


def s_thermal(w, kT):
    """Finite-temperature conductivity: scattering plus pair creation."""
    def scattering(x):
        E = np.cosh(x)
        return ((expit(-E / kT) - expit(-(E + w) / kT))
                * (E * E + 1 + w * E) / np.sqrt((E + w)**2 - 1))
    total = 2 / w * quad(scattering, 0, np.arccosh(1 + 40 * kT), limit=300)[0]
    if w > 2:
        total += s_definition(w, kT=kT)
    return total


def s_smeared(w, gamma):
    """Zero temperature, gap edge smeared by an imaginary energy gamma."""
    def densities(E):
        z = E + 1j * gamma
        root = np.sqrt(z - 1) * np.sqrt(z + 1)
        return (z / root).real, (1 / root).real

    def integrand(E):
        n1, p1 = densities(E)
        n2, p2 = densities(E + w)
        return n1 * n2 + p1 * p2
    edges = sorted({x for x in (-1.0, 1.0 - w) if -w < x < 0})
    bounds = [-w] + edges + [0.0]
    return sum(quad(integrand, a, b, limit=400)[0]
               for a, b in zip(bounds[:-1], bounds[1:])) / w


def sigma2_ratio(w):
    """Reactive part sigma2/sigma_n at zero temperature for w < 2."""
    def smooth(E):
        return (E * E + 1 + w * E) / np.sqrt((1 + E) * (E + w + 1))
    return edge_quad(smooth, 1 - w, 1.0) / w


def gap_at(kT):
    """Weak-coupling gap at temperature kT, relative to its value at zero."""
    def balance(gap):
        def occupation(xi):
            E = np.sqrt(xi**2 + gap**2)
            return expit(-E / kT) / E
        return np.log(gap) + 2 * quad(occupation, 0, 40 * kT, limit=300)[0]
    return brentq(balance, 0.01, 1.0)


# --- Microscopic test: Bogoliubov matrix with an explicit current operator ---
step, count = 0.025, 600
levels = (np.arange(count) - (count - 1) / 2) * step
index = np.arange(count)
odd_current = np.sign(np.subtract.outer(index, index)).astype(float)
current = np.kron(np.eye(2), odd_current)   # odd under time reversal


def transitions(gap):
    pairing = gap * np.eye(count)
    H = np.block([[np.diag(levels), pairing], [pairing, -np.diag(levels)]])
    energy, states = eigh(H)
    return energy, (states.T @ current @ states)**2


def absorbed(system, cutoff, kT=0.0):
    """Absorption strength summed over all photon energies below cutoff."""
    energy, strength = system
    filled = expit(-energy / kT) if kT > 0 else (energy < 0).astype(float)
    photon = energy[None, :] - energy[:, None]
    chosen = (photon > 0) & (photon < cutoff)
    return np.sum(strength * (filled[:, None] - filled[None, :]) * chosen)


def continuum(ratio, low, cutoff):
    """Same summed absorption from a conductivity ratio, normal metal = 1."""
    x, weight = np.polynomial.legendre.leggauss(40)
    w = low + (cutoff - low) * (x + 1) / 2
    values = np.array([ratio(v) for v in w])
    return (cutoff - low) * np.sum(weight * w * values) / cutoff**2


paired, normal = transitions(1.0), transitions(0.0)
print("Tests (energies in units of the gap)")
for cutoff in (3.0125, 6.0125):
    matrix = absorbed(paired, cutoff) / absorbed(normal, cutoff)
    formula = continuum(s_definition, 2.0, cutoff)
    print(f"absorption below w={cutoff}: matrix {matrix:.4f}, integral {formula:.4f}")
    assert abs(matrix / formula - 1) < 0.01   # finite level spacing
assert absorbed(paired, 1.99) == 0.0
assert absorbed(normal, 1.99) > 0.0
cutoff, kT_test = 1.5125, 0.5
matrix = absorbed(paired, cutoff, kT_test) / absorbed(normal, cutoff)
formula = continuum(lambda w: s_thermal(w, kT_test), 0.0, cutoff)
print(f"thermal, kT=0.5, w<{cutoff}: matrix {matrix:.4f}, integral {formula:.4f}")
assert abs(matrix / formula - 1) < 0.02       # finite level spacing

# --- Closed forms against quadrature of the defining integral ---
samples = np.array([2.01, 2.2, 2.7, 3.5, 5.0, 9.0, 20.0, 60.0])
direct = np.array([s_definition(w) for w in samples])
for name, form in (("first elliptic form", s_closed),
                   ("second elliptic form", s_second_form),
                   ("monotone integral", s_monotone_integral)):
    error = max(abs(form(w) - d) for w, d in zip(samples, direct))
    print(f"{name}: largest deviation from definition {error:.1e}")
    assert error < 1e-8
assert np.all(np.diff(direct) > 0) and direct[0] > 0 and direct[-1] < 1

q, dq = 0.7, 1e-3
w_of_q = lambda q: 2 / np.sqrt(1 - q * q)
slope = (s_definition(w_of_q(q + dq)) - s_definition(w_of_q(q - dq))) / (2 * dq)
print(f"ds/dq at q=0.7: numerical {slope:.5f}, q K(q) {q * ellipk(q * q):.5f}")
assert abs(slope - q * ellipk(q * q)) < 1e-5

# --- Onset and the role of the coherence factor ---
eps = 1e-4
w_edge = 2 * (1 + eps)
onset = s_definition(w_edge) / eps
jump_dos = s_definition(w_edge, coherence=0.0)
jump_plus = s_definition(w_edge, coherence=1.0)
print(f"onset slope {onset:.4f}, pi/2 = {np.pi / 2:.4f}")
print(f"jump at gap, density of states only {jump_dos:.4f}, pi/4 = {np.pi / 4:.4f}")
print(f"jump at gap, opposite coherence sign {jump_plus:.4f}")
assert abs(onset / (np.pi / 2) - 1) < 3e-4
assert abs(jump_dos - np.pi / 4) < 1e-3
assert abs(jump_plus - np.pi / 2) < 1e-3

# --- High-frequency law ---
deficit = 1 - s_definition(200.0)
deficit_law = 1 - s_high_frequency(200.0)
print(f"1-s at w=200: definition {deficit:.4e}, law {deficit_law:.4e}")
assert abs(deficit / deficit_law - 1) < 1e-3

# --- Missing area against the condensate weight from sigma2 ---
c = 1e-3
area = (2 + quad(lambda u: 2 * (1 - s_closed(2 / u)) / u**2, c, 1, limit=300)[0]
        + c * (np.log(4 / c) + 1.5))
w_low = 1e-3
reactive = w_low * sigma2_ratio(w_low)
print(f"w sigma2/sigma_n at w=0.001: {reactive:.5f}, pi = {np.pi:.5f}")
print(f"missing area {area:.5f}, condensate weight {np.pi / 2 * reactive:.5f}")
assert abs(reactive - np.pi) < 1e-4
assert abs(area - np.pi / 2 * reactive) < 1e-3

# --- Checks of the functions used to size neglected effects ---
assert abs(s_smeared(3.0, 1e-3) / s_definition(3.0) - 1) < 0.01
bcs_kTc = np.exp(np.euler_gamma) / np.pi
zeta3 = sum(1 / n**3 for n in range(1, 20000))
near_tc = np.sqrt(8 * np.pi**2 / (7 * zeta3) * 0.01) * bcs_kTc
assert abs(gap_at(0.99 * bcs_kTc) / near_tc - 1) < 0.02   # leading-order law

# --- Worked example: rough regime of a niobium titanium nitride line ---
gap_meV, Tc, T_use = 2.2, 14.0, 4.2
rho_uohm_cm, thickness_nm = 150.0, 50.0
density, phonon_meV, smear = 1e29, 30.0, 0.01
meV = 1e-3 * const.e
gap = gap_meV * meV
rho = rho_uohm_cm * 1e-8
sigma_n = 1 / rho / 100
photon = lambda f_THz: const.h * f_THz * 1e12 / gap
f_gap = 2 * gap / const.h / 1e12

print("Example (rough typical inputs)")
print(f"gap {gap_meV} meV, Tc {Tc} K, temperature of use {T_use} K")
print(f"resistivity {rho_uohm_cm} uohm cm, thickness {thickness_nm} nm")
print(f"normal conductivity {sigma_n:.0f} S/cm")
print(f"threshold 2 gap = {2 * gap_meV:.2f} meV = {f_gap:.4f} THz")
print("f(THz) hf(meV)   u       k       K(k)    E(k)    s       sigma1(S/cm)")
for f in (1.1, 1.5, 2.0, 3.0, 5.0):
    w = photon(f)
    u, k = 2 / w, (w - 2) / (w + 2)
    print(f"{f:.1f}    {w * gap_meV:7.3f}  {u:.4f}  {k:.4f}  {ellipk(k * k):.4f}"
          f"  {ellipe(k * k):.4f}  {s_closed(w):.4f}  {s_closed(w) * sigma_n:.0f}")
for level in (0.5, 0.9):
    w = brentq(lambda v: s_closed(v) - level, 2.0001, 100)
    print(f"s = {level} at {w / 2:.4f} times threshold = {w / 2 * f_gap:.3f} THz")
print(f"high-frequency law at 5 THz: s = {s_high_frequency(photon(5.0)):.4f}")

print("Effects left out of the model")
kT = const.k * T_use / gap
gap_ratio = gap_at(kT)
print(f"gap at {T_use} K / gap at 0 K = {gap_ratio:.5f}")
for f in (0.3, 1.5):
    w = photon(f)
    warm = s_thermal(w / gap_ratio, kT / gap_ratio)
    print(f"{f} THz: s at 0 K {s_closed(w):.5f}, at {T_use} K {warm:.5f},"
          f" with {smear:.0%} smearing {s_smeared(w, smear):.5f}")
ratio = 2 * gap / (const.k * Tc)
weak_gap = const.k * Tc / bcs_kTc
s_weak = s_closed(const.h * 1.5e12 / weak_gap)
print(f"2 gap/kTc = {ratio:.3f}, weak coupling {2 / bcs_kTc:.3f}")
print(f"s at 1.5 THz with the weak-coupling gap for this Tc: {s_weak:.4f}")
tau = const.m_e / (density * const.e**2 * rho)
k_F = (3 * np.pi**2 * density)**(1 / 3)
path = const.hbar * k_F / const.m_e * tau
print(f"electron density {density:.0e} m^-3, scattering time {tau * 1e15:.3f} fs")
print(f"hbar/tau = {const.hbar / tau / const.e:.2f} eV,"
      f" gap*tau/hbar = {gap * tau / const.hbar:.1e}")
print(f"omega*tau at 5 THz = {2 * np.pi * 5e12 * tau:.1e}")
print(f"mean free path {path * 1e9:.2f} nm, kF*l = {k_F * path:.2f},"
      f" 1/(kF*l)^2 = {1 / (k_F * path)**2:.3f}")
print(f"phonon energy {phonon_meV} meV; photon/phonon at 5 THz"
      f" = {photon(5.0) * gap_meV / phonon_meV:.2f}")
depth = np.sqrt(const.hbar * rho / (reactive * const.mu_0 * gap))
print(f"penetration depth {depth * 1e9:.0f} nm,"
      f" thickness/depth = {thickness_nm * 1e-9 / depth:.3f}")
print("checks complete")
```

Printed output:

```
Tests (energies in units of the gap)
absorption below w=3.0125: matrix 0.1658, integral 0.1657
absorption below w=6.0125: matrix 0.5851, integral 0.5853
thermal, kT=0.5, w<1.5125: matrix 0.3766, integral 0.3767
first elliptic form: largest deviation from definition 4.4e-16
second elliptic form: largest deviation from definition 2.2e-16
monotone integral: largest deviation from definition 3.6e-14
ds/dq at q=0.7: numerical 1.29199, q K(q) 1.29199
onset slope 1.5706, pi/2 = 1.5708
jump at gap, density of states only 0.7854, pi/4 = 0.7854
jump at gap, opposite coherence sign 1.5707
1-s at w=200: definition 3.2458e-04, law 3.2457e-04
w sigma2/sigma_n at w=0.001: 3.14159, pi = 3.14159
missing area 4.93480, condensate weight 4.93480
Example (rough typical inputs)
gap 2.2 meV, Tc 14.0 K, temperature of use 4.2 K
resistivity 150.0 uohm cm, thickness 50.0 nm
normal conductivity 6667 S/cm
threshold 2 gap = 4.40 meV = 1.0639 THz
f(THz) hf(meV)   u       k       K(k)    E(k)    s       sigma1(S/cm)
1.1      4.549  0.9672  0.0167  1.5709  1.5707  0.0511  341
1.5      6.204  0.7093  0.1701  1.5823  1.5594  0.4208  2805
2.0      8.271  0.5320  0.3055  1.6095  1.5335  0.6368  4246
3.0     12.407  0.3546  0.4764  1.6735  1.4775  0.8145  5430
5.0     20.678  0.2128  0.6491  1.7926  1.3892  0.9220  6147
s = 0.5 at 1.5445 times threshold = 1.643 THz
s = 0.9 at 4.0647 times threshold = 4.325 THz
high-frequency law at 5 THz: s = 0.9223
Effects left out of the model
gap at 4.2 K / gap at 0 K = 0.99769
0.3 THz: s at 0 K 0.00000, at 4.2 K 0.00847, with 1% smearing 0.00014
1.5 THz: s at 0 K 0.42076, at 4.2 K 0.42353, with 1% smearing 0.42578
2 gap/kTc = 3.647, weak coupling 3.528
s at 1.5 THz with the weak-coupling gap for this Tc: 0.4510
electron density 1e+29 m^-3, scattering time 0.237 fs
hbar/tau = 2.78 eV, gap*tau/hbar = 7.9e-04
omega*tau at 5 THz = 7.4e-03
mean free path 0.39 nm, kF*l = 5.65, 1/(kF*l)^2 = 0.031
phonon energy 30.0 meV; photon/phonon at 5 THz = 0.69
penetration depth 337 nm, thickness/depth = 0.148
checks complete
```
